\section*{Fifty Percent Electron Spin Polarization from Circularly Polarized Light in Bulk GaAs}

\section{A special case: one heavy-hole state}

Let light travel along $+z$ with each photon carrying angular momentum $+\hbar$ along $z$. Consider a filled valence state made of a $p$-like orbital with $m_L=-1$ and a down spin, written $|{-1},\downarrow\rangle$. Absorption adds one unit of orbital angular momentum, so the orbital becomes $s$-like with $m_L=0$. The electric field does not act on the spin, which stays down. If this were the only transition, every excited electron would have spin down.

This state is the heavy-hole state with $m_J=-3/2$. In unstrained GaAs a light-hole state lies at the same energy. It supplies up electrons at one third of the rate, so out of four electrons three are down and one is up:
\begin{equation}
P=\frac{1-3}{1+3}=-\frac12 .
\end{equation}
Two things need proof: the ratio $3:1$, and the survival of the result away from $\mathbf k=0$, where the hole states are no longer quantized along $z$.

\section{Setting and theorem}

The polarization vector is $\mathbf e=(\hat{\mathbf x}+i\hat{\mathbf y})/\sqrt2$. In the electric-dipole approximation, with photon momentum neglected, the absorbing part of the light--matter coupling is proportional to $\mathbf e\cdot\mathbf p$. From $[L_z,p_x]=i\hbar p_y$ and $[L_z,p_y]=-i\hbar p_x$,
\begin{equation}
[L_z,p_x+ip_y]=i\hbar p_y+\hbar p_x=\hbar(p_x+ip_y),
\end{equation}
so this operator raises $L_z$ by $\hbar$, as stated above.

The conduction states at the band edge are $|S,\uparrow\rangle$ and $|S,\downarrow\rangle$. The valence orbitals are $X,Y,Z$, which transform like $x,y,z$. Spin--orbit coupling splits their six spin states into an upper quartet with $j=3/2$ and a lower doublet with $j=1/2$, the split-off band. Arrows refer to the $+z$ axis, and
\begin{equation}
P=\frac{n_\uparrow-n_\downarrow}{n_\uparrow+n_\downarrow}.
\end{equation}

\paragraph{Theorem.} Let the crystal be unstrained and cubic, the valence states filled and the conduction states empty. Let the photon energy exceed the gap by an amount small compared with both the gap and the split-off energy. Describe the quartet by the quadratic Luttinger Hamiltonian and the conduction band by an isotropic mass. Then, to leading order in the excess energy, electrons are created with $P=-1/2$. The heavy-hole branch and the light-hole branch each give this value separately.

\section{The Clebsch--Gordan weights}

\paragraph{Lemma 1.} Among the orbitals $|m_L\rangle$, the operator $\mathbf e\cdot\mathbf p$ connects only $|{-1}\rangle$ to $S$.

\emph{Proof.} A rotation by $\pi$ about $x$ leaves $S$, $X$ and $p_x$ unchanged and reverses $Y$ and $Z$. Hence $\langle S|p_x|Y\rangle=-\langle S|p_x|Y\rangle=0$, and likewise for $Z$. The same argument holds for the other axes. A threefold rotation about $[111]$ permutes the axes and makes the remaining elements equal:
\begin{equation}
\langle S|p_i|X_j\rangle=P_0\,\delta_{ij}.
\label{eq:P0}
\end{equation}
With $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$ and $|0\rangle=Z$,
\begin{align}
\langle S|\mathbf e\cdot\mathbf p|{-1}\rangle&=\tfrac12\,[1+i(-i)]P_0=P_0,\\
\langle S|\mathbf e\cdot\mathbf p|{+1}\rangle&=-\tfrac12\,[1+i\cdot i]P_0=0,
\end{align}
and the element with $|0\rangle$ vanishes because $\mathbf e$ has no $z$ component. $\square$

\paragraph{Lemma 2.} In units of $|P_0|^2$, the quartet gives weight $1$ to $\downarrow$ and $1/3$ to $\uparrow$. The split-off doublet gives $2/3$ to $\uparrow$ and nothing to $\downarrow$.

\emph{Proof.} The lowest quartet state is $|\tfrac32,-\tfrac32\rangle=|{-1},\downarrow\rangle$. Apply $J_+=L_++S_+$. In units of $\hbar$, the left side acquires the factor $\sqrt{j(j+1)-m(m+1)}=\sqrt{15/4-3/4}=\sqrt3$. On the right, $L_+|{-1}\rangle=\sqrt2\,|0\rangle$ and $S_+|\downarrow\rangle=|\uparrow\rangle$. Therefore
\begin{equation}
|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac13}\,|{-1},\uparrow\rangle+\sqrt{\tfrac23}\,|0,\downarrow\rangle .
\end{equation}
The orthogonal combination with the same $m_J$ belongs to the split-off doublet:
\begin{equation}
|\tfrac12,-\tfrac12\rangle=\sqrt{\tfrac23}\,|{-1},\uparrow\rangle-\sqrt{\tfrac13}\,|0,\downarrow\rangle .
\end{equation}
States with $m_J=+1/2$ or $+3/2$ contain no $m_L=-1$ part, since that would need $m_S\ge 3/2$. By Lemma 1 the transition amplitude is $P_0$ times the coefficient of $|{-1},s\rangle$, which is a Clebsch--Gordan coefficient. Squaring gives the weights. $\square$

At $\mathbf k=0$ the quartet therefore gives
\begin{equation}
P=\frac{1/3-1}{1/3+1}=\frac{-2/3}{4/3}=-\frac12 .
\label{eq:gamma}
\end{equation}

\paragraph{Remark: the role of spin--orbit splitting.} If all six valence states contributed with equal weight, the up rate would be $1/3+2/3=1$, equal to the down rate, and $P$ would vanish. The polarization arises because the photon energy selects the quartet and leaves out the split-off states.

\section{From the zone centre to a bulk band}

Light above the gap excites states at $\mathbf k\neq0$, in all directions of $\mathbf k$. Let $\Pi(\mathbf k)$ project onto the two states of one hole branch, and let $D$ be the matrix of $\mathbf e\cdot\mathbf p$ from valence to conduction states. The electron creation matrix in spin space is proportional to $D\Pi D^\dagger$. Its diagonal elements are the up and down rates. At a fixed photon energy the two branches are excited at different $|\mathbf k|$, so their contributions add without interference.

\paragraph{Lemma 3.} Averaged over directions with the density of final states as weight, the projector of each branch is one half of the identity on the quartet.

\emph{Proof.} With $J_i$ in units of $\hbar$, define $A_i=J_i^2-\tfrac54$ and $B_{ij}=\tfrac12(J_iJ_j+J_jJ_i)$. The Luttinger hole energy is
\begin{equation}
H=\frac{\hbar^2}{2m_0}\left(\gamma_1k^2+h\right),\qquad
h=-2\gamma_2\sum_i k_i^2A_i-4\gamma_3\sum_{i<j}k_ik_jB_{ij}.
\end{equation}
Here $H(-\mathbf k)=H(\mathbf k)$. Time reversal, which takes $\mathbf k$ to $-\mathbf k$, thus pairs two states at the same $\mathbf k$, and every level is doubly degenerate. Since $h$ is traceless, its eigenvalues are $\pm\varepsilon$, each twice. Heavy holes have the lower hole energy, so
\begin{equation}
\Pi_{\rm heavy}=\tfrac12\left(1-\frac h\varepsilon\right),\qquad
\Pi_{\rm light}=\tfrac12\left(1+\frac h\varepsilon\right).
\end{equation}

Next, $\varepsilon^2=\tfrac14{\rm Tr}\,h^2$. Rotations by $\pi$ about the axes reverse some of the $B_{ij}$ and no $A_i$, so the traces of $A_iB_{jl}$ and of products of two different $B$ vanish. What remains in $\varepsilon^2$ contains only even powers of each $k_i$. Cubic rotations make it symmetric among $x,y,z$. The density of final states depends on direction only through $\varepsilon$ and has the same symmetry.

In the weighted average of $h/\varepsilon$, the terms with $k_ik_j$, $i\ne j$, cancel because they are odd in $k_i$. The averages of $k_i^2/\varepsilon$ share one value $c$, leaving
\begin{equation}
-2\gamma_2c\sum_iA_i=-2\gamma_2c\left(\tfrac{15}{4}-3\cdot\tfrac54\right)=0 .
\end{equation}
Only the term $\tfrac12$ survives in each projector. $\square$

\emph{Proof of the theorem.} Near the edge, $D$ takes its zone-centre value. By Lemma 3, each branch then creates electrons in proportion to $\tfrac12DD^\dagger$, with $D$ restricted to the quartet. By Lemma 2 its up and down elements are in the ratio $\tfrac13:1$. Equation~\eqref{eq:gamma} follows for each branch, and hence for any mixture of the two. $\square$

\paragraph{Remark: what happens direction by direction.} Set $\gamma_2=\gamma_3$. The hole states are then quantized along $\hat{\mathbf k}$, at angle $\theta$ to $z$ and azimuth $\varphi$. Heavy holes have orbitals $\mp(\hat{\mathbf a}\pm i\hat{\mathbf b})/\sqrt2$, with spin along $\pm\hat{\mathbf k}$. Take $\hat{\mathbf a}$ and $\hat{\mathbf b}$ as the polar and azimuthal unit vectors. Then $\mathbf e\cdot\hat{\mathbf a}=e^{i\varphi}\cos\theta/\sqrt2$ and $\mathbf e\cdot\hat{\mathbf b}=ie^{i\varphi}/\sqrt2$, so the two rates are
\begin{equation}
W_\pm=\tfrac14(1\mp\cos\theta)^2 .
\end{equation}
Let $N$ be the sum of the up and down rates and $S_z$ their difference. A spin along $\hat{\mathbf k}$ contributes $\cos\theta$ to $S_z$, hence
\begin{align}
N_{\rm heavy}&=W_++W_-=\tfrac12(1+\cos^2\theta),\\
S_{z,\rm heavy}&=(W_+-W_-)\cos\theta=-\cos^2\theta .
\end{align}
The whole quartet gives $N=4/3$ and $S_z=-2/3$ for every direction. Subtraction yields
\begin{equation}
N_{\rm light}=\tfrac56-\tfrac12\cos^2\theta,\qquad
S_{z,\rm light}=-\tfrac23+\cos^2\theta .
\end{equation}
At $\theta=0$ heavy holes give $P=-1$ and light holes $P=+1$, as in Lemma 2. Over the sphere $\langle\cos^2\theta\rangle=\tfrac12\int_{-1}^{1}u^2\,du=\tfrac13$. Both branches then have $N=2/3$ and $S_z=-1/3$, so each gives $-1/2$.

\paragraph{Remark: the strained limit.} Strain along $z$ separates the heavy and light edges, and Lemma 3 no longer applies. If the heavy edge is uppermost and the light exceeds it by much less than the splitting, the opening case is realized and $P\to-1$. If the light-hole edge is uppermost and the light exceeds it by much less than the splitting, its $m_J=-1/2$ state supplies up electrons alone and $P\to+1$.

\section{Relaxation and luminescence}

\paragraph{Proposition.} Let electrons have lifetime $\tau$ and spin relaxation time $\tau_s$, and let $P_0^{\rm s}$ be the polarization at creation. Under steady illumination
\begin{equation}
P_{\rm st}=\frac{P_0^{\rm s}}{1+\tau/\tau_s}.
\label{eq:steady}
\end{equation}
Let the electrons recombine with unpolarized quartet holes, both distributed evenly over equivalent directions of $\mathbf k$, and let the electron spin be independent of that direction. Then the luminescence along $+z$ has circular polarization $-P_{\rm st}/2$, counted positive for the helicity of the exciting light.

\emph{Proof.} With creation rates $G_\uparrow,G_\downarrow$,
\begin{align}
\dot n_\uparrow&=G_\uparrow-\frac{n_\uparrow}{\tau}-\frac{n_\uparrow-n_\downarrow}{2\tau_s},\\
\dot n_\downarrow&=G_\downarrow-\frac{n_\downarrow}{\tau}+\frac{n_\uparrow-n_\downarrow}{2\tau_s}.
\end{align}
In the steady state the sum gives $n_\uparrow+n_\downarrow=(G_\uparrow+G_\downarrow)\tau$. The difference gives $n_\uparrow-n_\downarrow=(G_\uparrow-G_\downarrow)/(1/\tau+1/\tau_s)$. Their ratio is \eqref{eq:steady}.

Emission has the same squared matrix elements as absorption. As in Lemma 3, the average over directions turns the projector of each hole branch into one half of the identity on the quartet, so the weights of Lemma 2 apply to any mixture of heavy and light holes. Thus $I_+\propto n_\downarrow+\tfrac13n_\uparrow$. For the opposite helicity the spins exchange roles, so $I_-\propto n_\uparrow+\tfrac13n_\downarrow$, and
\begin{equation}
\frac{I_+-I_-}{I_++I_-}=\frac{\tfrac23(n_\downarrow-n_\uparrow)}{\tfrac43(n_\downarrow+n_\uparrow)}=-\frac{P_{\rm st}}2.\qquad\square
\end{equation}

\section{Example: p-type GaAs at 77 K}

The inputs are rough typical values: gap $1.51$ eV, split-off energy $0.34$ eV, electron mass $0.067\,m_0$, and $\gamma_1,\gamma_2,\gamma_3=7,2,3$. The photon energy is $1.530$ eV, or $810$ nm, which is $20$ meV above the gap.

For the branch energies, the spherical average $\bar\gamma=(2\gamma_2+3\gamma_3)/5=2.6$ gives hole masses $m_0/(\gamma_1\mp2\bar\gamma)$, that is $0.556\,m_0$ and $0.082\,m_0$. The reduced masses with the electron are $\mu=0.0598\,m_0$ and $0.0369\,m_0$. Energy conservation, $\hbar^2k^2/2\mu=20$ meV, gives $k=0.177$ and $0.139$ nm$^{-1}$. The electron receives the fraction $\mu/m_e$ of the excess: $17.8$ meV from the heavy branch and $11.0$ meV from the light one.

The density of final states is proportional to $k^2\,dk/dE\propto\mu^{3/2}$ at fixed excess energy, so the heavy-to-light ratio is $2.065$. As both branches have the same average $N$, heavy holes supply $2.065/3.065=67\%$ of the electrons ($68\%$ with warped bands). The polarization is still $-1/2$. Applying the density ratio to the rates for holes quantized along $z$ would instead give
\begin{equation}
\frac{0.333-2.065}{0.333+2.065}=-0.72,
\end{equation}
which is wrong because it ignores the directions of $\mathbf k$.

Take an intensity of $10$ W/cm$^2$ inside the crystal at the front face and an absorption coefficient of $10^4$ cm$^{-1}$. The creation rate there is
\begin{equation}
G=\frac{10^4\times10}{1.530\times1.602\times10^{-19}}=4.08\times10^{23}\ {\rm cm^{-3}\,s^{-1}},
\end{equation}
one quarter up and three quarters down. With $\tau=1$ ns, and diffusion left out, the electron density is $4.08\times10^{14}$ cm$^{-3}$. With $\tau_s=2$ ns, and again without diffusion,
\begin{equation}
P_{\rm st}=\frac{-0.5}{1+1/2}=-0.333 .
\end{equation}
The up and down densities are $1.36$ and $2.72\times10^{14}$ cm$^{-3}$, and the luminescence polarization is $+0.167$. Diffusion is not small here. For electron mobilities of $3000$ to $10^4$ cm$^2$/Vs the diffusion length is $1.4$ to $2.6\ \mu$m, longer than the absorption depth of $1\ \mu$m. Without surface recombination the density at the front face then falls to $1.7$ to $1.1\times10^{14}$ cm$^{-3}$ and the local polarization is about $-0.37$ to $-0.38$, while the polarization of all electrons summed over depth keeps the value $-0.333$.

\section{Range of validity}

\paragraph{Band mixing and strain.} An eight-band model keeps $S,X,Y,Z$ with spin, the warping, and the coupling between conduction, quartet and split-off states (Kane energy $24$ eV). It omits the photon momentum, the spin splitting due to missing inversion symmetry, and the electron--hole attraction. Its values are:
\begin{center}
\begin{tabular}{lc}
Condition & $P$ at creation\\
$0.05$ meV excess & $-0.500$\\
$20$ meV excess & $-0.500$\\
$140$ meV excess & $-0.487$\\
$20$ meV excess, $2$ meV strain splitting & $-0.513$\\
$0.1$ meV above the heavy edge, $10$ meV strain splitting & $-1.000$
\end{tabular}
\end{center}
In both strained cases the heavy edge is uppermost. The excess of $20$ meV is counted from the unstrained gap, and the model strain only splits the edges, leaving out the hydrostatic shift of the gap. For biaxial compression with typical deformation potentials that shift is about $2.3$ meV, and it changes $-0.513$ to $-0.515$. The first row tests the theorem with warped bands. It is a limit of the model only: so close to the edge, the photon wave number in GaAs, about $0.03$ nm$^{-1}$, exceeds that of the electron, and neglecting it is not justified. With it included, spherical parabolic bands give $P=-0.96$ at $0.1$ meV excess, $-0.53$ at $1$ meV and $-0.506$ at $5$ meV. At $0.1$ meV only heavy holes contribute, and they move nearly along the light, which favours down spins; the photon momentum raises the threshold of the light-hole branch to about $0.2$ meV. The last row is likewise a limit of the model: its wave numbers, about $0.01$ nm$^{-1}$, lie below the photon's, and its excess is far below the exciton binding energy. At $20$ meV excess the photon wave number is about a fifth of the electron's or less, and including it shifts the eight-band value by $0.001$, to $-0.501$. At $140$ meV the magnitude is $2.7\%$ below one half, relative to one half. This figure depends on the Kane energy: between $22$ and $29$ eV, $P$ runs from $-0.486$ to $-0.488$.

\paragraph{Filling and electron--hole attraction.} The electron density is $0.7\%$ of the effective number of conduction states at $77$ K. The background hole density, $10^{17}$ cm$^{-3}$, is $7\%$ of the corresponding valence number, computed with the spherical masses, and $6\%$ with warped bands. Both gases are therefore dilute. This count treats every hole as free. In GaAs with $10^{17}$ cm$^{-3}$ shallow acceptors, most of the holes, roughly four fifths for an ionization energy of $26$ to $31$ meV, are bound to the acceptors at $77$ K, so the free-hole gas is more dilute still and much of the light comes from recombination with bound holes. The luminescence result above is for recombination with free holes. In the spherical model, hole filling depends on energy alone and scales each branch as a whole, so $P$ at creation is unchanged. A hydrogenic estimate of the exciton binding energy, with the heavy-hole mass alone and relative permittivity $13$, is $4.8$ meV. It leaves out the coupling between heavy and light holes and the screening by free holes. The estimate is about a quarter of the excess energy, so without screening the attraction is not negligible for the absorption strength; its effect on $P$ is not calculated here.

\paragraph{Comparison with real GaAs.} The gap, split-off energy, electron mass and Luttinger parameters are close to accepted values for GaAs; the Kane energy is a rougher input. The two times are less certain, since they vary strongly with doping, temperature and surface quality. In a real device, part of the spin polarization can be lost before the electron is used. In the example this lowers the magnitude from $0.50$ to $0.33$ at $77$ K. With a rough room-temperature value $\tau_s=0.2$ ns, and every other setting held fixed, it falls to $0.5/(1+5)=0.083$. A device that needs a large polarization from unstrained GaAs should therefore extract or use the electrons in a time short compared with $\tau_s$. Under the conditions of the theorem, and if electrons from all directions of $\mathbf k$ are collected equally, that preserves at most the initial one half. One way to exceed it is to lift the quartet degeneracy by strain along the direction of the light, and to tune the light to the upper edge. For other strain directions the polarization can be smaller.

The full set of values is in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Gap (rough input): 1.51 eV
Split-off energy (rough input): 0.34 eV
Electron mass (rough input): 0.067 m0
Kane energy (rough input): 24.0 eV
Luttinger gammas (rough): 7.0, 2.0, 3.0
Relative permittivity (rough input): 13.0
Temperature: 77 K
Intensity inside crystal: 10.0 W/cm2
Absorption coefficient (rough): 1.0e+04 1/cm
Electron lifetime (rough): 1.0 ns
Spin relaxation time, 77 K (rough): 2.0 ns
Spin relaxation time, 300 K (rough): 0.2 ns
Background hole density: 1.0e+17 1/cm3
Weight heavy hole to down: 1.0000
Weight light hole to up: 0.3333
Weight split-off to up: 0.6667
P at k=0, heavy and light holes: -0.5000
P with split-off equally weighted: 0.0000
Angle average, heavy: N = 0.6667, Sz = -0.3333
Angle average, light: N = 0.6667, Sz = -0.3333
Photon energy: 1.530 eV = 810.4 nm
Excess over gap: 20.0 meV
Heavy, light hole mass: 0.556, 0.082 m0
Reduced mass heavy, light: 0.0598, 0.0369 m0
Wave number heavy, light: 0.177, 0.139 1/nm
Electron energy from heavy: 17.8 meV
Electron energy from light: 11.0 meV
Density-of-states ratio heavy/light: 2.065
Share of electrons from heavy holes: 0.674
P at creation, both branches: -0.5000
Mistaken P, z-quantized weighting: -0.722
Creation rate, total: 4.079e+23 1/(cm3 s)
Creation rate up, down: 1.020e+23, 3.060e+23 1/(cm3 s)
Steady electron density: 4.079e+14 1/cm3
Steady density up, down: 1.360e+14, 2.720e+14 1/cm3
Steady P at 77 K: -0.3333
Circular polarization of luminescence: 0.1667
Steady P with 300 K spin relaxation: -0.0833
Eight-band P, 0.05 meV excess: -0.50000
Eight-band P, 20 meV excess: -0.4997
  heavy, light alone: -0.4999, -0.4993
Eight-band P, 140 meV excess: -0.4865
Eight-band P, 20 meV excess, 2 meV strain splitting: -0.5128
Eight-band P, heavy edge only, 10 meV strain splitting: -1.0000
Thermal energy at 77 K: 6.64 meV
Electron density / band states: 0.0072
Hole density / band states: 0.0700
Electron density / hole density: 0.0041
Hydrogenic exciton binding: 4.81 meV
\end{verbatim}
